# A positivity-preserving scheme for bound multiexciton lines in silicon: verification in Python

```python
# RESULT UNDER TEST: donors in silicon capture free excitons one at a time.
# In steady state the line of the m-exciton complex grows as G**m for weak
# generation rate G; at any G its logarithmic slope is (m - <m>) * eta.
# Symbols: N donor density, n[m] density of donors with m bound excitons,
# x free-exciton density, c[m] capture coefficient for m-1 -> m,
# tau[m] recombination lifetime, e[m] thermal release rate,
# down[m] = 1/tau[m] + e[m], W radiative rate of one complex.
# Densities in cm^-3, times in s, energies in meV, temperature in K.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

TOP = 4
N = 1e15
c = [0.0] + [1e-7] * TOP
tau = [np.inf, 0.30e-6, 0.20e-6, 0.15e-6, 0.10e-6]
bind = [0.0, 5.0, 5.0, 5.0, 5.0]
# Shell filling: two electrons in a nondegenerate valley state, the rest in
# a shell of ten spin-valley states; holes in a shell of four states.
g = [2, 4, 60, 180, 120]
g_x = 48
tau_x = 10e-6
W = 1e3
mass_x = 0.6
T0 = 6.0
levels = np.arange(TOP + 1)


def kT_meV(T):
    return const.k * T / const.e * 1e3


def quantum_density(mass, T):
    """(m k T / 2 pi hbar^2)^(3/2) in cm^-3, without degeneracy."""
    return (mass * const.m_e * const.k * T
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def release_rates(T):
    e = [0.0]
    for m in range(1, TOP + 1):
        e.append(c[m] * g_x * g[m - 1] / g[m] * quantum_density(mass_x, T)
                 * float(np.exp(-bind[m] / kT_meV(T))))
    return e


def donor_step(n, x, h, down):
    """Backward Euler for the donor levels; only positive terms are added."""
    p = [0.0] * (TOP + 1)
    q = [1.0] * (TOP + 1)
    b = list(n)
    p[TOP] = 1.0 + h * down[TOP]
    for m in range(TOP - 1, -1, -1):
        q[m] = 1.0 + h * c[m + 1] * x * q[m + 1] / p[m + 1]
        p[m] = q[m] + h * down[m]
        b[m] = n[m] + h * down[m + 1] * b[m + 1] / p[m + 1]
    new = [b[0] / p[0]]
    for m in range(1, TOP + 1):
        new.append((b[m] + h * c[m] * x * new[m - 1]) / p[m])
    return new


def full_step(n, x, h, G, e, down):
    n = donor_step(n, x, h, down)
    gain = G + sum(e[m] * n[m] for m in range(1, TOP + 1))
    loss = 1 / tau_x + sum(c[m] * n[m - 1] for m in range(1, TOP + 1))
    return n, (x + h * gain) / (1 + h * loss)


def total_down(e):
    return [0.0] + [1 / tau[m] + e[m] for m in range(1, TOP + 1)]


def integrate_to_steady(G, T=T0):
    """Start from empty donors; return n, x and number of steps."""
    e = release_rates(T)
    down = total_down(e)
    n, x, h = [N] + [0.0] * TOP, 0.0, 1e-10
    for count in range(1, 100001):
        n_new, x_new = full_step(n, x, h, G, e, down)
        if h >= 1e-2:
            change = max([abs(a - b) / a for a, b in zip(n_new, n)]
                         + [abs(x_new - x) / x_new])
            if change < 1e-13:
                return np.array(n_new), x_new, count
        n, x = n_new, x_new
        h = min(1.2 * h, 1e-2)
    raise RuntimeError("no steady state reached")


def closed_populations(x, T=T0):
    down = total_down(release_rates(T))
    weight = [1.0]
    for m in range(1, TOP + 1):
        weight.append(weight[-1] * c[m] * x / down[m])
    weight = np.array(weight)
    return N * weight / weight.sum()


def generation_needed(x, T=T0):
    n = closed_populations(x, T)
    return x / tau_x + sum(n[m] / tau[m] for m in range(1, TOP + 1))


def exponents_formula(x, T=T0):
    n = closed_populations(x, T)
    mean = float(levels @ n) / N
    slope = x / tau_x + sum(n[m] / tau[m] * (m - mean)
                            for m in range(1, TOP + 1))
    return (levels[1:] - mean) * generation_needed(x, T) / slope


e0 = release_rates(T0)
down0 = total_down(e0)

# Test: elimination against a dense solution with 50 digits, level by level.
mp.mp.dps = 50
x_try, h_try = 1e6, 1e-2
start = [N, 1e6, 1e-1, 1e-9, 1e-17]
A = mp.eye(TOP + 1)
for m in range(1, TOP + 1):
    up = mp.mpf(h_try) * mp.mpf(c[m]) * mp.mpf(x_try)
    dn = mp.mpf(h_try) * mp.mpf(down0[m])
    A[m - 1, m - 1] += up
    A[m, m - 1] -= up
    A[m, m] += dn
    A[m - 1, m] -= dn
dense = mp.lu_solve(A, mp.matrix(start))
fast = donor_step(start, x_try, h_try, down0)
err_elim = max(float(abs(fast[m] / dense[m] - 1)) for m in levels.tolist())
assert err_elim < 1e-13


# Test: transient against an independent stiff solver, and its order.
def rate_equations(t, y, G):
    n, x = y[:-1], y[-1]
    dy = np.zeros(TOP + 2)
    dy[-1] = G - x / tau_x
    for m in range(1, TOP + 1):
        capture, release, decay = c[m] * x * n[m - 1], e0[m] * n[m], n[m] / tau[m]
        dy[m] += capture - release - decay
        dy[m - 1] += release + decay - capture
        dy[-1] += release - capture
    return dy


G_pulse, t_end = 3e21, 0.3e-6
ref = solve_ivp(rate_equations, (0, t_end), [N] + [0.0] * (TOP + 1),
                method="Radau", args=(G_pulse,), rtol=1e-9, atol=1e2).y[:, -1]
err_time = []
for steps in (2000, 4000):
    n, x = [N] + [0.0] * TOP, 0.0
    for _ in range(steps):
        n, x = full_step(n, x, t_end / steps, G_pulse, e0, down0)
    err_time.append(float(np.max(np.abs(np.array(n + [x]) / ref - 1))))
order_ratio = err_time[0] / err_time[1]
assert err_time[1] < 0.01 and 1.9 < order_ratio < 2.1

# Test: integrated steady state against products of rates plus a root search.
err_steady = 0.0
for G in (1e14, 1e17, 1e20, 3e21):
    n, x, _ = integrate_to_steady(G)
    assert abs(n.sum() / N - 1) < 1e-11
    root = np.exp(brentq(lambda s: np.log(generation_needed(np.exp(s)) / G),
                         np.log(1e-3), np.log(1e20), xtol=1e-13, rtol=1e-14))
    err_steady = max(err_steady, abs(x / root - 1),
                     float(np.max(np.abs(n / closed_populations(root) - 1))))
assert err_steady < 1e-9

# Test: fitted power laws at weak excitation, three temperatures.
G_fit = np.logspace(14, 16, 5)
fits = {}
for T in (4.2, T0, 10.0):
    data = np.array([integrate_to_steady(G, T)[0][1:] for G in G_fit])
    fits[T] = np.polyfit(np.log(G_fit), np.log(data), 1)[0]
    assert np.max(np.abs(fits[T] - levels[1:])) < 1e-3

# Test: weak-excitation prefactor.
G_weak = 1e14
kappa = 1 / tau_x + N * c[1] / (down0[1] * tau[1])
n_weak = integrate_to_steady(G_weak)[0]
a = 1.0
for m in range(1, TOP + 1):
    a *= c[m] / down0[m]
    assert abs(N * a * (G_weak / kappa)**m / n_weak[m] - 1) < 1e-5

# Test: local exponents by finite differences of the integrated result.
rows, d = [], 1e-3
for G in (1e16, 1e17, 1e18, 1e19, 1e20, 1e21, 3e21):
    n, x, count = integrate_to_steady(G)
    hi = integrate_to_steady(G * np.exp(d))[0]
    lo = integrate_to_steady(G * np.exp(-d))[0]
    measured = np.log(hi[1:] / lo[1:]) / (2 * d)
    assert np.max(np.abs(measured - exponents_formula(x))) < 1e-5
    rows.append((G, x, n, measured, count))


# Test: which jumps keep the law, from general steady-state linear systems.
def jump_slopes(double_decay, double_capture):
    logs = []
    for x in (1e4, 1e5):
        R = mp.zeros(TOP + 1)

        def add(i, j, rate):
            R[j, i] += rate
            R[i, i] -= rate
        for m in range(1, TOP + 1):
            add(m - 1, m, mp.mpf(c[m]) * x)
            add(m, m - 1, mp.mpf(down0[m]))
        for m in range(2, TOP + 1):
            add(m, m - 2, mp.mpf(double_decay) / tau[m])
        add(0, 2, mp.mpf(double_capture) * c[1] * x)
        rhs = mp.zeros(TOP + 1, 1)
        rhs[0] = 1
        for j in range(TOP + 1):
            R[0, j] = 1
        sol = mp.lu_solve(R, rhs)
        logs.append([mp.log(sol[m]) for m in range(1, TOP + 1)])
    return np.array([float((q - p) / mp.log(10)) for p, q in zip(*logs)])


slopes_decay = jump_slopes(0.5, 0.0)
slopes_capture = jump_slopes(0.0, 0.01)
assert np.max(np.abs(slopes_decay - [1, 2, 3, 4])) < 1e-3
assert np.max(np.abs(slopes_capture - [1, 1, 2, 3])) < 1e-3

# Test: carriers lost mainly to traps, excitons formed by rare pairing.
trap_time, pairing = 1e-8, 1e-5
logs = []
for G in (1e14, 1e15):
    carriers = 2 * G * trap_time / (1 + np.sqrt(1 + 4 * pairing * G * trap_time**2))
    logs.append(np.log(integrate_to_steady(pairing * carriers**2)[0][1:]))
slopes_pair = (logs[1] - logs[0]) / np.log(10)
assert np.max(np.abs(slopes_pair - 2 * levels[1:])) < 1e-3

# Rough estimates for neglected effects, mostly at the reference generation rate.
# The free-carrier density is that of ionization equilibrium; under continuous
# generation, carriers waiting to pair can outnumber the free excitons.
# The droplet estimate is the equilibrium vapour density, only a lower bound:
# droplets also recombine and need a much denser gas to feed them.
G_ref, depth_cm, photon_eV = 1e18, 0.01, 2.0
n_ref, x_ref, _ = integrate_to_steady(G_ref)
power = G_ref * depth_cm * photon_eV * const.e * 1e3
droplet_work, exciton_binding = 8.0, 15.0
x_gas = g_x * quantum_density(mass_x, T0) * np.exp(-droplet_work / kT_meV(T0))
G_gas = generation_needed(x_gas)
mass_e, mass_h = 0.33, 0.5
saha = (quantum_density(mass_e * mass_h / mass_x, T0)
        * np.exp(-exciton_binding / kT_meV(T0)))
free_carriers = np.sqrt(saha * x_ref)
phase_space = x_ref / (g_x * quantum_density(mass_x, T0))
fifth = c[TOP] * x_ref * tau[TOP]
warm = integrate_to_steady(G_ref, T0 + 0.1)[0]
heating = 100 * (warm[1:] / n_ref[1:] - 1)
x_bend = np.exp(brentq(lambda s: exponents_formula(np.exp(s))[-1] - 0.99 * TOP,
                       np.log(1e7), np.log(1e14)))


def show(values, form):
    return " ".join(format(float(v), form) for v in values)


print(f"T = {T0} K, kT = {kT_meV(T0):.4f} meV, N = {N:.1e} cm^-3")
print(f"c = {c[1]:.1e} cm^3/s, tau_x = {tau_x*1e6:.1f} us, W = {W:.1e} s^-1")
print("tau_1..4 (us):", show(np.array(tau[1:]) * 1e6, ".2f"))
print("E_1..4 (meV):", show(bind[1:], ".1f"))
print("degeneracies g_0..4:", *g, " free exciton:", g_x)
print(f"exciton mass (m0): {mass_x}")
print(f"quantum density: {quantum_density(mass_x, T0):.3e} cm^-3")
print("release e_1..4 (s^-1):", show(e0[1:], ".3e"))
print("Gamma_1..4 (s^-1):", show(down0[1:], ".3e"))
print(f"kappa = {kappa:.4e} s^-1")
print(f"elimination, largest relative error: {err_elim:.1e}")
print(f"transient: G = {G_pulse:.1e} cm^-3 s^-1, t = {t_end*1e6:.1f} us")
print(f"transient error, 2000 and 4000 steps: {show(err_time, '.3e')}")
print(f"error ratio on halving the step: {order_ratio:.3f}")
print(f"steady state vs closed form, relative error: {err_steady:.1e}")
print(f"fit range G: {G_fit[0]:.0e} to {G_fit[-1]:.0e} cm^-3 s^-1")
for T, s in fits.items():
    print(f"fitted exponents m=1..4 at {T} K:", show(s, ".5f"))
print("G (cm^-3 s^-1) | x (cm^-3) | <m> | steps")
for G, x, n, s, count in rows:
    print(f"{G:.0e} | {x:.3e} | {float(levels @ n)/N:.3e} | {count}")
print("G | I_1..I_4 (photons cm^-3 s^-1)")
for G, x, n, s, count in rows:
    print(f"{G:.0e} |", show(W * n[1:], ".3e"))
print("G | local exponents m=1..4")
for G, x, n, s, count in rows:
    print(f"{G:.0e} |", show(s, ".4f"))
print("exponents in x, two-exciton decay added:", show(slopes_decay, ".4f"))
print("exponents in x, direct 0->2 capture at a rate linear in x added:", show(slopes_capture, ".4f"))
print("exponents in G, trap-limited pairing:", show(slopes_pair, ".4f"))
print(f"reference G = {G_ref:.0e} cm^-3 s^-1, x = {x_ref:.3e} cm^-3")
print(f"absorbed power: {power:.2f} mW/cm^2 ({photon_eV} eV, {depth_cm*1e4:.0f} um)")
print(f"4-line exponent 1% low at G = {generation_needed(x_bend):.2e} cm^-3 s^-1")
print(f"droplet work function (rough): {droplet_work} meV")
print(f"equilibrium droplet vapour (lower bound for droplets): x = {x_gas:.2e} cm^-3, G = {G_gas:.2e} cm^-3 s^-1")
print(f"exciton binding (rough): {exciton_binding} meV")
print(f"equilibrium free carriers: {free_carriers:.2e} cm^-3")
print(f"ionization equilibrium only, free carriers / free excitons: {free_carriers/x_ref:.2e}")
print(f"exciton phase-space filling: {phase_space:.2e}")
print(f"fifth exciton, upper bound n_5/n_4 (tau_5<=tau_4): {fifth:.2e}")
print("I_1..4 change for +0.1 K (%):", show(heating, ".3f"))
print("all assertions hold")
```

Running it gives:

```
T = 6.0 K, kT = 0.5170 meV, N = 1.0e+15 cm^-3
c = 1.0e-07 cm^3/s, tau_x = 10.0 us, W = 1.0e+03 s^-1
tau_1..4 (us): 0.30 0.20 0.15 0.10
E_1..4 (meV): 5.0 5.0 5.0 5.0
degeneracies g_0..4: 2 4 60 180 120  free exciton: 48
exciton mass (m0): 0.6
quantum density: 1.649e+16 cm^-3
release e_1..4 (s^-1): 2.499e+06 3.332e+05 1.666e+06 7.496e+06
Gamma_1..4 (s^-1): 5.832e+06 5.333e+06 8.332e+06 1.750e+07
kappa = 5.7256e+07 s^-1
elimination, largest relative error: 9.1e-17
transient: G = 3.0e+21 cm^-3 s^-1, t = 0.3 us
transient error, 2000 and 4000 steps: 1.433e-03 7.165e-04
error ratio on halving the step: 1.999
steady state vs closed form, relative error: 1.1e-13
fit range G: 1e+14 to 1e+16 cm^-3 s^-1
fitted exponents m=1..4 at 4.2 K: 1.00000 2.00000 3.00000 4.00000
fitted exponents m=1..4 at 6.0 K: 1.00000 2.00000 3.00000 4.00000
fitted exponents m=1..4 at 10.0 K: 0.99999 1.99999 2.99999 3.99998
G (cm^-3 s^-1) | x (cm^-3) | <m> | steps
1e+16 | 1.747e+08 | 2.995e-06 | 103
1e+17 | 1.747e+09 | 2.995e-05 | 103
1e+18 | 1.746e+10 | 2.995e-04 | 103
1e+19 | 1.743e+11 | 3.000e-03 | 103
1e+20 | 1.715e+12 | 3.043e-02 | 103
1e+21 | 1.525e+13 | 3.382e-01 | 103
3e+21 | 4.247e+13 | 1.144e+00 | 103
G | I_1..I_4 (photons cm^-3 s^-1)
1e+16 | 2.995e+12 9.807e+06 2.056e+01 2.052e-05
1e+17 | 2.995e+13 9.807e+08 2.056e+04 2.052e-01
1e+18 | 2.993e+14 9.801e+10 2.054e+07 2.050e+03
1e+19 | 2.980e+15 9.741e+12 2.038e+10 2.030e+07
1e+20 | 2.853e+16 9.174e+14 1.888e+13 1.850e+11
1e+21 | 1.936e+17 5.537e+16 1.014e+16 8.837e+14
3e+21 | 2.722e+17 2.168e+17 1.105e+17 2.682e+16
G | local exponents m=1..4
1e+16 | 1.0000 2.0000 3.0000 4.0000
1e+17 | 1.0000 1.9999 2.9999 3.9999
1e+18 | 0.9995 1.9993 2.9991 3.9989
1e+19 | 0.9951 1.9932 2.9913 3.9894
1e+20 | 0.9524 1.9346 2.9169 3.8991
1e+21 | 0.6012 1.5096 2.4181 3.3266
3e+21 | -0.1477 0.8751 1.8980 2.9208
exponents in x, two-exciton decay added: 1.0000 2.0000 3.0000 4.0000
exponents in x, direct 0->2 capture at a rate linear in x added: 1.0000 1.0000 2.0000 3.0000
exponents in G, trap-limited pairing: 2.0000 4.0000 6.0000 8.0000
reference G = 1e+18 cm^-3 s^-1, x = 1.746e+10 cm^-3
absorbed power: 3.20 mW/cm^2 (2.0 eV, 100 um)
4-line exponent 1% low at G = 3.84e+19 cm^-3 s^-1
droplet work function (rough): 8.0 meV
equilibrium droplet vapour (lower bound for droplets): x = 1.51e+11 cm^-3, G = 8.66e+18 cm^-3 s^-1
exciton binding (rough): 15.0 meV
equilibrium free carriers: 4.74e+06 cm^-3
ionization equilibrium only, free carriers / free excitons: 2.72e-04
exciton phase-space filling: 2.21e-08
fifth exciton, upper bound n_5/n_4 (tau_5<=tau_4): 1.75e-04
I_1..4 change for +0.1 K (%): -0.019 7.232 11.951 11.931
all assertions hold
```
